**Hartree-metric residual energy and the Kohn-Sham/Harris-Foulkes gap**

For an input density \(n_{\rm in}\), output density \(n_{\rm out}\) and residual \(R=n_{\rm out}-n_{\rm in}\), the program examines \(E_{KS}-E_{HF}=E_H[R]+D_x\). Here \(E_H[R]=\tfrac{\Omega}{2}\sum_{G\ne0}4\pi|R(\mathbf G)|^2/G^2\), \(\Omega\) is the cell volume, and \(D_x\) is the exchange energy beyond first order in \(R\). The model has two Gaussian-smeared ions in a periodic plane-wave cell. The program asserts that the reciprocal-space energy agrees with a real-space Coulomb result, that the gap identity holds, and that the Hartree-only energies bracket the self-consistent energy \(E_0\) for five trial densities. It also asserts that the error shares \(a/(1+a)\) and \(-1/(1+a)\), with \(a\) from a sum-over-states response, agree with total-energy differences, and that the second-order error formulas hold with exchange included. In the Hartree-only first pass, the gap and \(E_H[R]\) are both 6.404 eV. With Dirac exchange, \(E_H[R]\) increasingly overestimates the Kohn-Sham error during linear mixing. A short-wave input makes the gap negative and puts both energies above \(E_0\).

## Program and output

```python
"""Result under test: for input density n_in, output density n_out, R = n_out - n_in,
  E_KS - E_HF = E_H[R] + D_x,   E_H[R] = (Omega/2) sum_{G != 0} 4 pi |R(G)|^2 / G^2,
where E_KS is the Kohn-Sham energy of the output orbitals, E_HF the Harris-Foulkes
energy of n_in, and D_x the exchange energy beyond first order in R.
With the Hartree functional alone D_x = 0 and E_HF <= E0 <= E_KS, E0 being the
self-consistent energy. Algebra in atomic units; printed numbers in eV and angstrom.
Model: two Gaussian-smeared unit charges and two electrons in a periodic cell,
plane waves at Gamma. The constant ion-ion energy is left out everywhere."""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, eigsh

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10      # angstrom per bohr

cell_ang = np.array([4.0, 4.0, 6.0])
cell = cell_ang / ANG
bond_ang, ion_width_ang, start_width_ang = 2.0, 0.4, 0.6
cutoff_ev = 120.0
shape = (16, 16, 32)
npts = int(np.prod(shape))
volume = float(np.prod(cell))
dv = volume / npts

# ---------- grids and plane-wave basis ----------
axes_m = [np.rint(np.fft.fftfreq(n) * n).astype(int) for n in shape]
M = np.meshgrid(*axes_m, indexing="ij")
G2 = sum((2 * np.pi * m / length) ** 2 for m, length in zip(M, cell))
coulomb = np.zeros(shape)
coulomb[G2 > 0] = 4 * np.pi / G2[G2 > 0]
basis = np.nonzero(G2 / 2 <= cutoff_ev / EV)
kinetic = G2[basis] / 2
nbasis = len(kinetic)
difference = tuple((m[basis][:, None] - m[basis][None, :]) % n
                   for m, n in zip(M, shape))
z = np.arange(shape[2]) * cell[2] / shape[2]


def gaussian(center, width):
    """Periodic sum of normalized Gaussians on the grid."""
    factors = []
    for c, n, length in zip(center, shape, cell):
        x = np.arange(n) * length / n - c
        f = sum(np.exp(-(x + k * length) ** 2 / (2 * width ** 2)) for k in range(-3, 4))
        factors.append(f / np.sqrt(2 * np.pi * width ** 2))
    return np.einsum("i,j,k->ijk", *factors)


def filtered(f, weight):
    return np.fft.ifftn(np.fft.fftn(f) * weight).real


def hartree_potential(n):
    return filtered(n, coulomb)


def metric_energy(r):
    """Half the squared Hartree-metric norm, as a sum over G."""
    return 0.5 * volume * np.sum(coulomb * np.abs(np.fft.fftn(r) / npts) ** 2)


CX = (3 / np.pi) ** (1 / 3)


def exchange_potential(n):
    return -CX * np.cbrt(np.maximum(n, 0))


def exchange_energy(n):
    return -0.75 * CX * dv * np.sum(np.maximum(n, 0) ** (4 / 3))


middle = cell / 2
shift = np.array([0, 0, bond_ang / 2 / ANG])
ion_density = (gaussian(middle - shift, ion_width_ang / ANG)
               + gaussian(middle + shift, ion_width_ang / ANG))
v_ext = -hartree_potential(ion_density)


def trial_density(left_charge, width_ang):
    n = (left_charge * gaussian(middle - shift, width_ang / ANG)
         + (2 - left_charge) * gaussian(middle + shift, width_ang / ANG))
    return n * 2 / (dv * n.sum())


def hamiltonian(v):
    h = (np.fft.fftn(v) / npts)[difference]
    h[np.diag_indices(nbasis)] += kinetic
    return h


def to_grid(c):
    box = np.zeros(shape, complex)
    box[basis] = c
    return np.fft.ifftn(box) * npts / np.sqrt(volume)


def one_pass(n_in, with_x, nocc=1):
    """Return n_out, Kohn-Sham energy of the output, Harris-Foulkes energy of the input."""
    vx = with_x * exchange_potential(n_in)
    v_in = v_ext + hartree_potential(n_in) + vx
    eps, c = eigh(hamiltonian(v_in), subset_by_index=[0, nocc - 1])
    n_out = sum(2 * np.abs(to_grid(c[:, i])) ** 2 for i in range(nocc))
    t = 2 * np.sum(kinetic[:, None] * np.abs(c) ** 2)
    e_ks = (t + dv * np.sum(v_ext * n_out)
            + 0.5 * dv * np.sum(n_out * hartree_potential(n_out))
            + with_x * exchange_energy(n_out))
    e_hf = (2 * eps.sum() - 0.5 * dv * np.sum(n_in * hartree_potential(n_in))
            + with_x * exchange_energy(n_in) - dv * np.sum(vx * n_in))
    return n_out, e_ks, e_hf


def exchange_remainder(n_out, n_in):
    return (exchange_energy(n_out) - exchange_energy(n_in)
            - dv * np.sum(exchange_potential(n_in) * (n_out - n_in)))


def self_consistent(n, with_x):
    """Pulay mixing with the Hartree metric as inner product."""
    inputs, residuals = [], []
    for _ in range(80):
        n_out, e_ks, _ = one_pass(n, with_x)
        r = n_out - n
        if metric_energy(r) < 1e-14:
            return n_out, e_ks
        inputs, residuals = (inputs + [n])[-6:], (residuals + [r])[-6:]
        k = len(inputs)
        potentials = [hartree_potential(x) for x in residuals]
        overlap = np.array([[dv * np.sum(a * b) for b in potentials] for a in residuals])
        bordered = np.ones((k + 1, k + 1))
        bordered[:k, :k] = overlap / np.max(np.diag(overlap))
        bordered[k, k] = 0
        rhs = np.zeros(k + 1)
        rhs[k] = 1
        w = np.linalg.lstsq(bordered, rhs, rcond=1e-14)[0][:k]
        n = sum(wi * (a + 0.4 * b) for wi, a, b in zip(w, inputs, residuals))
    raise AssertionError("self-consistency not reached")


# ---------- reciprocal-space energy against the real-space Coulomb energy ----------
s1, s2 = 0.7, 0.9      # neutral pair of concentric Gaussians, widths in bohr
neutral = gaussian(middle, s1) - gaussian(middle, s2)
real_space = 0.5 * np.sqrt(2 / np.pi) * (1 / np.sqrt(2 * s1 ** 2) + 1 / np.sqrt(2 * s2 ** 2)
                                         - 2 / np.sqrt(s1 ** 2 + s2 ** 2))
assert abs(metric_energy(neutral) / real_space - 1) < 1e-5

print(f"cell {cell_ang} angstrom, ion separation {bond_ang} angstrom")
print(f"ion Gaussian width {ion_width_ang}, start width {start_width_ang} angstrom")
print(f"cutoff {cutoff_ev} eV, plane waves {nbasis}, grid {shape}")

# ---------- Hartree functional: exact gap and bracket ----------
start_charge = 1.3
start = trial_density(start_charge, start_width_ang)
print(f"start charges on the two ions: {start_charge:.1f} and {2 - start_charge:.1f} electrons")
n_h, e0_h = self_consistent(start, 0)
for charge, width in [(1.3, 0.6), (1.0, 0.5), (0.4, 0.8), (1.9, 0.7), (1.0, 1.1)]:
    n_in = trial_density(charge, width)
    n_out, ks, hf = one_pass(n_in, 0)
    size = metric_energy(n_out - n_in)
    assert abs(ks - hf - size) < 1e-10
    assert hf <= e0_h - metric_energy(n_in - n_h) + 1e-11
    assert e0_h - 1e-11 <= ks <= e0_h + size + 1e-11
n_out, ks, hf = one_pass(start, 0)
size = metric_energy(n_out - start)
print("HARTREE FUNCTIONAL, first pass from the start density")
print(f"  E0 = {e0_h*EV:.6f} eV, E_KS = {ks*EV:.6f} eV, E_HF = {hf*EV:.6f} eV")
print(f"  E_KS-E0 = {(ks-e0_h)*EV:.6f} eV, E_HF-E0 = {(hf-e0_h)*EV:.6f} eV")
print(f"  gap E_KS-E_HF = {(ks-hf)*EV:.6f} eV = {ks-hf:.7f} hartree")
print(f"  E_H[R] from the G sum = {size*EV:.6f} eV")
print(f"  E_H[n_in-n*] = {metric_energy(start-n_h)*EV:.6f} eV")

# identity with two occupied orbitals and exchange (uniform background for neutrality)
four = 2 * start
n_out, ks, hf = one_pass(four, 1, nocc=2)
assert abs(ks - hf - metric_energy(n_out - four) - exchange_remainder(n_out, four)) < 1e-10

# ---------- response modes from a sum over states ----------
eps, C = eigh(hamiltonian(v_ext + hartree_potential(n_h)))
psi0 = to_grid(C[:, 0])
root = np.sqrt(coulomb)


def screening(y):
    """Apply A = -v^(1/2) chi0 v^(1/2), v being the Coulomb interaction."""
    dpot = filtered(np.asarray(y).reshape(shape), root)
    projected = np.fft.fftn(dpot * psi0)[basis] * np.sqrt(volume) / npts
    amplitude = (C[:, 1:].conj().T @ projected) / (eps[0] - eps[1:])
    dn = 4 * (psi0.conj() * to_grid(C[:, 1:] @ amplitude)).real
    return -filtered(dn, root).ravel()


operator = LinearOperator((npts, npts), matvec=screening, dtype=float)
seed = np.random.default_rng(1).standard_normal(npts)
values, vectors = eigsh(operator, k=6, which="LA", v0=seed, tol=1e-9)
order = np.argsort(values)[::-1]
print(f"  gap between occupied and first empty level = {(eps[1]-eps[0])*EV:.4f} eV")
print("  modes: a | (E_KS-E0)/E_H[R], a/(1+a) | (E_HF-E0)/E_H[R], -1/(1+a)")
for j in (order[0], order[5]):
    a = values[j]
    y = vectors[:, j].reshape(shape) * np.sqrt(2e-7 / dv)
    n_in = n_h + filtered(y, np.sqrt(G2 / (4 * np.pi)))
    n_out, ks, hf = one_pass(n_in, 0)
    size = metric_energy(n_out - n_in)
    share_ks, share_hf = (ks - e0_h) / size, (hf - e0_h) / size
    assert a > 0
    assert abs(share_ks - a / (1 + a)) < 5e-3     # cubic terms remain
    assert abs(share_hf + 1 / (1 + a)) < 5e-3
    print(f"  {a:.4f} | {share_ks:.4f}, {a/(1+a):.4f} | {share_hf:.4f}, {-1/(1+a):.4f}")

# ---------- the unweighted norm does not fix an energy ----------
print("  input error 0.001 bohr^-3 * cos(2 pi m z/L): energy gap per integral of R^2")
per_norm = []
for m in (1, 4):
    n_in = n_h + 0.001 * np.cos(2 * np.pi * m * z / cell[2])[None, None, :]
    n_out, ks, hf = one_pass(n_in, 0)
    plain = dv * np.sum((n_out - n_in) ** 2)
    per_norm.append((ks - hf) / plain)
    print(f"  m={m}: int R^2 = {plain/ANG**3:.4e} angstrom^-3, gap = {(ks-hf)*EV:.4e} eV, "
          f"ratio = {per_norm[-1]*EV*ANG**3:.3f} eV angstrom^3")
assert per_norm[0] > 3 * per_norm[1]

# ---------- exchange included ----------
n_x, e0_x = self_consistent(start, 1)
print("WITH DIRAC EXCHANGE, linear mixing with factor 0.3, all in eV")
print(f"  E0 = {e0_x*EV:.6f} eV")
print("  pass |   E_H[R]   |    D_x     | E_KS-E_HF  |  E_KS-E0   |  E_HF-E0")
n_in = start.copy()
for step in range(1, 13):
    n_out, ks, hf = one_pass(n_in, 1)
    size, rest = metric_energy(n_out - n_in), exchange_remainder(n_out, n_in)
    assert abs(ks - hf - size - rest) < 1e-10
    assert rest <= 1e-12 and ks >= e0_x - 1e-11
    if step in (1, 2, 3, 4, 6, 8, 10, 12):
        row = " | ".join(f"{x*EV:10.3e}" for x in (size, rest, ks - hf, ks - e0_x, hf - e0_x))
        print(f"  {step:4d} | {row}")
    n_in = n_in + 0.3 * (n_out - n_in)

# second-order error formulas with the Hartree-plus-exchange kernel
d_in = 0.01 * (start - n_x)
n_out, ks, hf = one_pass(n_x + d_in, 1)
r = n_out - n_x - d_in
kernel_r = hartree_potential(r) - CX / 3 * n_x ** (-2 / 3) * r
pred_ks = 0.5 * dv * np.sum((n_out - n_x) * kernel_r)
pred_hf = 0.5 * dv * np.sum(d_in * kernel_r)
assert abs(ks - e0_x - pred_ks) < 0.02 * abs(ks - hf)
assert abs(hf - e0_x - pred_hf) < 0.02 * abs(ks - hf)
print("  input error 0.01*(start - n*): energy error, second-order formula")
print(f"  KS: {(ks-e0_x)*EV:.5e}, {pred_ks*EV:.5e} eV")
print(f"  HF: {(hf-e0_x)*EV:.5e}, {pred_hf*EV:.5e} eV")

# ---------- short waves: exchange outweighs the Hartree term ----------
n0, h = 0.01, 1e-5
kf = (3 * np.pi ** 2 * n0) ** (1 / 3)
slope = (exchange_potential(n0 + h) - exchange_potential(n0 - h)) / (2 * h)
assert abs(slope + 4 * np.pi / (2 * kf) ** 2) < 1e-4 * abs(slope)
wave = 9
n_in = n_x * (1 + 0.2 * np.cos(2 * np.pi * wave * z / cell[2])[None, None, :])
n_in *= 2 / (dv * n_in.sum())
n_out, ks, hf = one_pass(n_in, 1)
size, rest = metric_energy(n_out - n_in), exchange_remainder(n_out, n_in)
assert ks - hf < 0 and hf > e0_x and ks >= e0_x - 1e-11
two_kf_peak = 2 * (3 * np.pi ** 2 * n_x.max()) ** (1 / 3)
print(f"SHORT-WAVE INPUT n*(1+0.2 cos Gz), G = {2*np.pi*wave/cell_ang[2]:.4f} 1/angstrom")
print(f"  2kF at the density peak = {two_kf_peak/ANG:.4f} 1/angstrom")
print(f"  E_H[R] = {size*EV:.6f} eV, D_x = {rest*EV:.6f} eV, gap = {(ks-hf)*EV:.6f} eV")
print(f"  E_KS-E0 = {(ks-e0_x)*EV:.3e} eV, E_HF-E0 = {(hf-e0_x)*EV:.6f} eV")
print("tests ok")
```

Running it gives:

```
cell [4. 4. 6.] angstrom, ion separation 2.0 angstrom
ion Gaussian width 0.4, start width 0.6 angstrom
cutoff 120.0 eV, plane waves 287, grid (16, 16, 32)
start charges on the two ions: 1.3 and 0.7 electrons
HARTREE FUNCTIONAL, first pass from the start density
  E0 = -2.924534 eV, E_KS = -0.312634 eV, E_HF = -6.716995 eV
  E_KS-E0 = 2.611900 eV, E_HF-E0 = -3.792462 eV
  gap E_KS-E_HF = 6.404362 eV = 0.2353560 hartree
  E_H[R] from the G sum = 6.404362 eV
  E_H[n_in-n*] = 2.242387 eV
  gap between occupied and first empty level = 3.9156 eV
  modes: a | (E_KS-E0)/E_H[R], a/(1+a) | (E_HF-E0)/E_H[R], -1/(1+a)
  2.0687 | 0.6741, 0.6741 | -0.3259, -0.3259
  0.2561 | 0.2039, 0.2039 | -0.7961, -0.7961
  input error 0.001 bohr^-3 * cos(2 pi m z/L): energy gap per integral of R^2
  m=1: int R^2 = 8.5782e-03 angstrom^-3, gap = 6.5485e-01 eV, ratio = 76.339 eV angstrom^3
  m=4: int R^2 = 2.2148e-03 angstrom^-3, gap = 1.1421e-02 eV, ratio = 5.157 eV angstrom^3
WITH DIRAC EXCHANGE, linear mixing with factor 0.3, all in eV
  E0 = -9.763550 eV
  pass |   E_H[R]   |    D_x     | E_KS-E_HF  |  E_KS-E0   |  E_HF-E0
     1 |  4.302e+00 | -1.897e+00 |  2.404e+00 |  1.283e+00 | -1.121e+00
     2 |  9.178e-01 | -5.646e-01 |  3.532e-01 |  1.531e-01 | -2.001e-01
     3 |  2.963e-01 | -2.244e-01 |  7.188e-02 |  1.660e-02 | -5.528e-02
     4 |  1.260e-01 | -9.986e-02 |  2.610e-02 |  4.526e-03 | -2.158e-02
     6 |  2.492e-02 | -2.081e-02 |  4.107e-03 |  7.335e-04 | -3.373e-03
     8 |  5.094e-03 | -4.476e-03 |  6.181e-04 |  1.307e-04 | -4.873e-04
    10 |  1.071e-03 | -9.853e-04 |  8.543e-05 |  2.472e-05 | -6.071e-05
    12 |  2.303e-04 | -2.211e-04 |  9.168e-06 |  4.877e-06 | -4.291e-06
  input error 0.01*(start - n*): energy error, second-order formula
  KS: 1.32156e-04, 1.32017e-04 eV
  HF: -1.12106e-04, -1.11555e-04 eV
SHORT-WAVE INPUT n*(1+0.2 cos Gz), G = 9.4248 1/angstrom
  2kF at the density peak = 3.3377 1/angstrom
  E_H[R] = 0.001967 eV, D_x = -0.031990 eV, gap = -0.030023 eV
  E_KS-E0 = 3.971e-06 eV, E_HF-E0 = 0.030027 eV
tests ok
```
